\section*{Problem 1: The sign of exchange}

\textbf{Lecturer:} Take a periodic supercell of volume $\Omega$ and one spin channel. Its occupied orbitals $\varphi_j$ are orthonormal and have occupation one. The interaction is
\begin{equation}
v(\mathbf r)=\frac1\Omega\sum_{\mathbf Q}v_{\mathbf Q}\,e^{i\mathbf Q\cdot\mathbf r},\qquad v_{\mathbf Q}=v_{-\mathbf Q}\ge 0 ,
\end{equation}
where $\mathbf Q$ runs over the reciprocal vectors of the supercell. A finite positive $v_{\mathbf 0}$ is part of the premises, and $v_{\mathbf Q}$ contains the exchange fraction and the screening of a hybrid functional. The exchange operator acts as
\begin{equation}
(V_xf)(\mathbf r)=-\sum_j\varphi_j(\mathbf r)\int\varphi_j^*(\mathbf r')\,v(\mathbf r-\mathbf r')\,f(\mathbf r')\,d\mathbf r' .
\end{equation}
Show that $V_x$ is Hermitian and that $V_x\le0$. Here $A\le B$ means $\langle f|A|f\rangle\le\langle f|B|f\rangle$ for every $f$.

\subsection*{Solution}

\textbf{Student:} The orbitals can be complex and can change sign. Where would a definite sign come from?

\textbf{Lecturer:} From pair densities. Define
\begin{equation}
\tilde\rho_{jf}(\mathbf Q)=\int e^{-i\mathbf Q\cdot\mathbf r}\varphi_j^*(\mathbf r)f(\mathbf r)\,d\mathbf r .
\end{equation}
Insert the Fourier sum for $v$ into the matrix element. The integral over $\mathbf r$ gives the conjugate pair density of $g$, and the integral over $\mathbf r'$ gives that of $f$:
\begin{equation}
\langle g|V_x|f\rangle=-\frac1\Omega\sum_j\sum_{\mathbf Q}v_{\mathbf Q}\,\tilde\rho_{jg}^*(\mathbf Q)\,\tilde\rho_{jf}(\mathbf Q).
\end{equation}
Exchanging $f$ and $g$ conjugates the right side, so $V_x$ is Hermitian. For $g=f$ each term is $v_{\mathbf Q}|\tilde\rho_{jf}(\mathbf Q)|^2\ge0$ behind a minus sign, so $V_x\le0$.

\textbf{Student:} A sum of nonnegative terms can vanish. Can it vanish for an occupied orbital?

\textbf{Lecturer:} Keep the term $\mathbf Q=\mathbf 0$ alone. There $\tilde\rho_{jf}(\mathbf 0)=\langle\varphi_j|f\rangle$, and for $f$ in the occupied space $\sum_j|\langle\varphi_j|f\rangle|^2=\|f\|^2$. With $K=-V_x$,
\begin{equation}
\langle f|K|f\rangle\ge\frac{v_{\mathbf 0}}{\Omega}\,\|f\|^2>0
\qquad(f\ne0\ \text{occupied}).
\end{equation}
Thus $K\ge0$ everywhere, and $K$ is positive definite on the occupied space.

\section*{Problem 2: An operator of rank $N$}

\textbf{Lecturer:} Now use a finite orthonormal plane-wave basis, so that operators are matrices and functions are columns. The inequality $K\ge0$ survives, because it holds for every function in the span of the basis. Let $\Phi$ have $N$ columns and set
\begin{equation}
W=V_x\Phi,\qquad M=\Phi^\dagger W=-G,\qquad G=\Phi^\dagger K\Phi .
\end{equation}
Assume that $G$ is positive definite. Find the Hermitian operator of rank $N$ that agrees with $V_x$ on the span of $\Phi$, and write it with $N$ vectors.

\subsection*{Solution}

\textbf{Student:} Is the assumption on $G$ harmless?

\textbf{Lecturer:} For independent occupied columns, Problem 1 proves it. For further columns it is a premise, and a Cholesky factorisation of $G$ with positive pivots confirms it.

\textbf{Student:} For orthonormal columns I would write $\Phi M\Phi^\dagger$. It has rank $N$ and the right matrix elements between columns of $\Phi$. Why look further?

\textbf{Lecturer:} Apply it to $\Phi$. You get $\Phi M=\Phi\Phi^\dagger V_x\Phi$, which is the part of $W$ inside the span. It equals $W$ if and only if $V_x$ maps the span into itself. The task asks for agreement of the full vectors.

So let $V$ be the operator we want, with $V\Phi=W$. The range of $V$ contains the columns of $W$. These are independent, since $\Phi^\dagger W=M$ is invertible. The rank of $V$ is $N$, so its range is the span of $W$. Since $V$ is Hermitian, it vanishes on the orthogonal complement of that range, and therefore $V=WBW^\dagger$ with an $N\times N$ matrix $B$. Since $W^\dagger\Phi=M^\dagger=M$, the condition reads
\begin{equation}
WBM=W\quad\Longrightarrow\quad B=M^{-1}.
\end{equation}
The result is unique:
\begin{equation}
V_{\mathrm{ACE}}=WM^{-1}W^\dagger .
\end{equation}
This is the adaptively compressed exchange operator.

\textbf{Student:} Now the $N$ vectors. On which side does the dagger of the Cholesky factor go?

\textbf{Lecturer:} Write $M=-LL^\dagger$ with $L$ lower triangular. Then $M^{-1}=-(L^\dagger)^{-1}L^{-1}$, and
\begin{equation}
V_{\mathrm{ACE}}=-\xi\xi^\dagger,\qquad \xi=W(L^\dagger)^{-1}.
\end{equation}
The adjoint of $\xi$ is $L^{-1}W^\dagger$, which is the other half of the product.

\textbf{Student:} Does the operator change if I rotate the bands in $\Phi$?

\textbf{Lecturer:} Replace $\Phi$ by $\Phi A$ with invertible $A$. Then $W$ becomes $WA$, $M$ becomes $A^\dagger MA$, and the factors $A$ cancel in $WM^{-1}W^\dagger$. The operator depends on the span and not on the choice of columns.

\textbf{Student:} And what has been saved?

\textbf{Lecturer:} Count the operations in the definition of $V_x$. One application to one function needs a convolution with $v$ for each occupied $\varphi_j$. Once $\xi$ is stored, one application of $V_{\mathrm{ACE}}$ needs $N$ inner products $\xi^\dagger f$ and one linear combination, with no convolution.

\section*{Problem 3: The two inequalities}

\textbf{Lecturer:} Prove $V_x\le V_{\mathrm{ACE}}\le0$, and find out what an additional column in $\Phi$ does.

\subsection*{Solution}

\textbf{Student:} The right inequality follows from $\langle f|V_{\mathrm{ACE}}|f\rangle=-\|\xi^\dagger f\|^2$. But the two operators agree on the span and may differ outside it. Why should the difference have one sign there?

\textbf{Lecturer:} Because it is the minimum of a nonnegative quantity. Define
\begin{equation}
D=V_{\mathrm{ACE}}-V_x=K-K\Phi G^{-1}\Phi^\dagger K .
\end{equation}
Subtract from $f$ a combination $\Phi a$ and complete the square. With $a_0=G^{-1}\Phi^\dagger Kf$,
\begin{equation}
(f-\Phi a)^\dagger K(f-\Phi a)=f^\dagger Df+(a-a_0)^\dagger G(a-a_0).
\end{equation}
The last term is nonnegative and vanishes at $a=a_0$. Hence
\begin{equation}
f^\dagger Df=\min_a\,(f-\Phi a)^\dagger K(f-\Phi a)\ge0 ,
\end{equation}
since $K\ge0$. This is the left inequality.

\textbf{Student:} Then an additional column gives the minimisation one more coefficient.

\textbf{Lecturer:} Yes, and a minimum over a larger set cannot be higher. Adding a column therefore lowers $V_{\mathrm{ACE}}$ or leaves it unchanged, and $V_x$ stays below it. The choice $a=0$ also gives $f^\dagger Df\le f^\dagger Kf$.

\section*{Problem 4: Energy and levels at self-consistency}

\textbf{Lecturer:} Let $H=H_0+V_x$, where $H_0$ holds all other terms and both are evaluated with the self-consistent density matrix. Let $\varepsilon_1\le\varepsilon_2\le\dots$ be the levels of $H$, with the lowest $n$ occupied. The span of $\Phi$ contains the occupied eigenvectors. Compare $H$ with $H_{\mathrm{ACE}}=H_0+V_{\mathrm{ACE}}=H+D$.

\subsection*{Solution}

\textbf{Student:} Let me try. For an occupied eigenvector $D\varphi_j=0$, so
\begin{equation}
H_{\mathrm{ACE}}\varphi_j=H\varphi_j=\varepsilon_j\varphi_j .
\end{equation}
But could another level of $H_{\mathrm{ACE}}$ slip below them?

\textbf{Lecturer:} The occupied space is invariant under the Hermitian operator $H_{\mathrm{ACE}}$, so its orthogonal complement is invariant too. On that complement $H_{\mathrm{ACE}}\ge H\ge\varepsilon_{n+1}$. The occupied levels remain the lowest $n$. For all levels, counted from below, the Courant--Fischer theorem turns $H_{\mathrm{ACE}}\ge H$ into
\begin{equation}
\lambda_i(H_{\mathrm{ACE}})\ge\varepsilon_i,\qquad\text{with equality for } i\le n .
\end{equation}

\textbf{Student:} And the total energy?

\textbf{Lecturer:} The exchange energy of the spin channel is
\begin{equation}
E_x=\frac12\sum_j\langle\varphi_j|V_x|\varphi_j\rangle=\frac12\sum_j\langle\varphi_j|V_{\mathrm{ACE}}|\varphi_j\rangle ,
\end{equation}
by agreement on the span. The other energy terms are evaluated with the same density matrix, so the total energy is the same.

\textbf{Student:} A program runs the argument backwards. It finds the lowest $n$ states of $H_{\mathrm{ACE}}$, rebuilds the operator, and stops when nothing changes. Does that state solve the original problem?

\textbf{Lecturer:} At the fixed point $D\varphi_j=0$, so the occupied states are eigenvectors of the full $H$ with the same levels. That they are the lowest ones of $H$ needs a separate check. Take fixed dimensionless matrices $H=\mathrm{diag}(0,-1)$ and $K=\mathrm{diag}(1,2)$, and let $\Phi$ be the first basis vector. Then $D=\mathrm{diag}(0,2)$ and $H_{\mathrm{ACE}}=\mathrm{diag}(0,1)$. The first vector is lowest for $H_{\mathrm{ACE}}$ but not for $H$. The order of levels in $H_{\mathrm{ACE}}$ therefore does not imply the order in $H$, and this is why I made occupation of the lowest $n$ levels of $H$ a premise.

\section*{Problem 5: Gaps with and without conduction bands}

\textbf{Lecturer:} Let $H_0$ and the occupied space be invariant under lattice translations. Then $H_0$ and $V_x$ are block diagonal in the Bloch vector $\mathbf k$, and Problems 2 to 4 hold block by block, with $n$ valence bands per block. Let $\chi$ be the normalised lowest conduction eigenvector of $H$ in one block, with level $\varepsilon_\chi$. Bound the lowest conduction level $\mu_0$ of $H_{\mathrm{ACE}}$ when $\Phi$ holds the valence bands alone. Then find what happens when a conduction vector is added and updated.

\subsection*{Solution}

\textbf{Student:} From below, $\mu_0\ge\varepsilon_\chi$ by Problem 4. From above, $\chi$ is orthogonal to the valence states, so I can use it as a trial vector:
\begin{equation}
\varepsilon_\chi\le\mu_0\le\varepsilon_\chi+\chi^\dagger D\chi .
\end{equation}

\textbf{Lecturer:} Right. The valence levels are exact in each block, so the gap between the highest valence level and the lowest conduction level over all blocks is an upper bound to that of $H$.

\textbf{Student:} To cure it I would put $\chi$ into $\Phi$. Does that change the sum over $j$ in $V_x$?

\textbf{Lecturer:} No, that sum runs over occupied orbitals. A new column in $\Phi$ adds a column to $W$ and leaves $V_x$ as it was. With $\chi$ in the span, $D\chi=0$, so $\varepsilon_\chi$ is a level of $H_{\mathrm{ACE}}$. By the inequality $H_{\mathrm{ACE}}\ge H$ no conduction level lies below it. The gap of that block is then exact.

\textbf{Student:} That is circular. I do not know $\chi$ before I have diagonalised $H$.

\textbf{Lecturer:} So iterate with the valence states held fixed. Let $u_m$ be the normalised conduction eigenvector that belongs to $\mu_m$. Build the next operator from the valence bands and $u_m$, and call its lowest conduction level $\mu_{m+1}$. The new operator agrees with $H$ on $u_m$, and the old one lies above $H$:
\begin{equation}
\mu_{m+1}\le u_m^\dagger Hu_m\le\mu_m .
\end{equation}
Together with $\mu_m\ge\varepsilon_\chi$ this is a descending sequence of upper bounds.

\textbf{Student:} Suppose two successive values coincide. Have I converged to something meaningful?

\textbf{Lecturer:} Then $u_m^\dagger Hu_m=\mu_m$, so $u_m^\dagger Du_m=0$ for the old $D$. Since $D\ge0$, this gives $Du_m=0$ and $Hu_m=\mu_mu_m$. You hold an eigenvector of the full operator. Whether it is the lowest conduction state must be checked in each case.

\section*{Problem 6: The gap of MgO}

\textbf{Lecturer:} The compiled entry of Miglio (2020) for rock-salt MgO places both band edges at $\Gamma$ and gives a gap of 7.83 eV. Build a model $\Gamma$ block whose full operator $H$ has this gap. Its basis consists of four eigenvectors of $H$: valence states $s$ and $p$, conduction states $\chi$ and $d$. The level of $p$ is the zero of energy. The level of $s$ is assumed to be 18 eV below it, and that of $d$ is assumed to be 14 eV above it. The matrix $K=-V_x$ is real, and $p$ is assumed to have no exchange coupling to the other three. The remaining elements of $K$ are assumed as follows.

\begin{center}
\begin{tabular}{lc}
element & assumed value (eV)\\ \hline
$K_{ss}$ & 8\\
$K_{pp}$ & 7\\
$K_{\chi\chi}$ & 3\\
$K_{dd}$ & 2\\
$K_{s\chi}$ & 1.5\\
$K_{sd}$ & 1\\
$K_{\chi d}$ & 1.5
\end{tabular}
\end{center}

Find the gap of $H_{\mathrm{ACE}}$ with the conduction states left out of $\Phi$, after one and two updates, and with $\chi$ included.

\subsection*{Solution}

\textbf{Student:} $H$ is diagonal here. If $\chi$ is already an eigenvector, how can leaving it out matter?

\textbf{Lecturer:} $H$ is diagonal, but $V_x$ is not, and compression changes $V_x$ alone. With $\Phi=(s,p)$ the difference $D$ vanishes on $s$ and $p$. Its conduction block is
\begin{equation}
S_{ij}=K_{ij}-\frac{K_{is}K_{sj}}{K_{ss}},\qquad i,j\in\{\chi,d\}.
\end{equation}
The values are $S_{\chi\chi}=$ 2.719 eV, $S_{\chi d}=$ 1.312 eV and $S_{dd}=$ 1.875 eV. With $\alpha=\varepsilon_\chi+S_{\chi\chi}$ and $\delta=\varepsilon_d+S_{dd}$, the lower root of the two-by-two block is
\begin{equation}
\mu_0=\frac{\alpha+\delta}2-\sqrt{\frac{(\alpha-\delta)^2}4+S_{\chi d}^2}\, .
\end{equation}
This gives 10.24 eV. Since $p$ stays at zero, $\mu_0$ is the gap. It exceeds the gap of $H$ by 2.41 eV, within the bound $S_{\chi\chi}$ of Problem 5.

\textbf{Student:} Now I add the eigenvector $u_0$. Do I have to invert a three-by-three matrix?

\textbf{Lecturer:} Two dimensions help. The first row of the eigenvalue equation gives the ratio of components $u_d/u_\chi=(\mu_0-\alpha)/S_{\chi d}$, and normalisation fixes the rest. After $s$ and $p$ have been eliminated, adding $u$ leaves the difference
\begin{equation}
D=S-\frac{Suu^{T}S}{u^{T}Su}=\tau\,tt^{T},\qquad t=\begin{pmatrix}-u_d\\u_\chi\end{pmatrix},\qquad \tau=\frac{\det S}{u^{T}Su}.
\end{equation}
Indeed $Du=0$, so the symmetric $D$ acts along the unit vector $t$ orthogonal to $u$. The factor follows from
\begin{equation}
\tau=t^{T}St-\frac{(t^{T}Su)^2}{u^{T}Su},
\end{equation}
whose numerator over the common denominator is the determinant of $S$ in the orthonormal basis $(u,t)$. The new conduction block is
\begin{equation}
\begin{pmatrix}\varepsilon_\chi+\tau u_d^2&-\tau u_\chi u_d\\-\tau u_\chi u_d&\varepsilon_d+\tau u_\chi^2\end{pmatrix}.
\end{equation}
Its lower root is $\mu_1$. Its eigenvector, put in place of $u_0$ with the same $S$, gives $\mu_2$.

\textbf{Student:} And if I put $\chi$ itself into $\Phi$?

\textbf{Lecturer:} Then $u=(1,0)^{T}$ and $t=(0,1)^{T}$. The block is diagonal, $\chi$ keeps its level, and $d$ moves to $\varepsilon_d+\det S/S_{\chi\chi}$, which is 15.24 eV. The gap is exact while the level left out remains an upper bound.

\begin{center}
\begin{tabular}{lc}
columns of $\Phi$ & gap of the model (eV)\\ \hline
$s,p$ & 10.24\\
$s,p,u_0$ & 7.896\\
$s,p,u_1$ & 7.832\\
$s,p,\chi$ & 7.830
\end{tabular}
\end{center}

\textbf{Student:} So may I read the first row as the hybrid functional's prediction for the gap?

\textbf{Lecturer:} No. All four rows have the same occupied states, the same total energy and the same full operator $H$, whose gap was set to the compiled value. The excess in the first three rows comes from the compression, and its size depends on the assumed matrix $K$ and the assumed level of $d$. To read the gap of $H$ from $H_{\mathrm{ACE}}$, include a conduction vector $u$ in $\Phi$, update it until $Hu=\mu u$ holds for the full operator, and check that $u$ is the lowest conduction state of $H$.